# Choosing grid, length and run time for Kuramoto-Sivashinsky growth spectra: verification in Python

```python
"""Long waves of the one-dimensional Kuramoto-Sivashinsky (KS) equation.

Result under test: the noiseless equation
    h_t = -h_xx - h_xxxx + (1/2) (h_x)^2        (scaled units, periodic in x)
has a chaotic steady state whose long waves obey S(q) = T/q^2 and relax with
a POSITIVE effective tension nu, although the bare tension is -1.
Symbols: h height, q wave number, L length, h_q Fourier coefficient with
h = sum h_q exp(iqx), S = L <|h_q|^2>, D = nu*T effective noise strength,
lambda the coefficient of (h_x)^2/2, m an imposed mean slope.
"""
import numpy as np
from scipy import constants
from scipy.fft import rfft, irfft
from scipy.integrate import quad, solve_ivp


def wave_numbers(length, grid):
    """Retained modes: 3*k_max < grid, so the square is free of aliasing."""
    return 2 * np.pi * np.arange((grid - 1) // 3 + 1) / length


def nonlinear(h, q, grid, tilt=0.0, force=0.0):
    slope = irfft(1j * q * h, n=grid, axis=-1, norm="forward") + tilt
    square = rfft(0.5 * slope * slope, axis=-1, norm="forward")
    return square[..., :q.size] + force


def make_stepper(length, grid, dt, tilt=0.0, force=0.0):
    """Fourth-order exponential Runge-Kutta step, linear part exact."""
    q = wave_numbers(length, grid)
    rate = q**2 - q**4
    circle = np.exp(1j * np.pi * (np.arange(32) + 0.5) / 32)
    z = dt * rate[:, None] + circle[None, :]
    ez = np.exp(z)

    def average(values):
        return dt * values.mean(axis=1).real

    half = average((np.exp(z / 2) - 1) / z)
    w1 = average((-4 - z + ez * (4 - 3 * z + z**2)) / z**3)
    w2 = 2 * average((2 + z + ez * (z - 2)) / z**3)
    w3 = average((-4 - 3 * z - z**2 + ez * (4 - z)) / z**3)
    e_full, e_half = np.exp(dt * rate), np.exp(dt * rate / 2)

    def step(h):
        n0 = nonlinear(h, q, grid, tilt, force)
        base = e_half * h
        a = base + half * n0
        na = nonlinear(a, q, grid, tilt, force)
        b = base + half * na
        nb = nonlinear(b, q, grid, tilt, force)
        c = e_half * a + half * (2 * nb - n0)
        nc = nonlinear(c, q, grid, tilt, force)
        return e_full * h + w1 * n0 + w2 * (na + nb) + w3 * nc
    return step


def evolve(h, length, grid, dt, duration, tilt=0.0):
    step = make_stepper(length, grid, dt, tilt)
    for _ in range(int(round(duration / dt))):
        h = step(h)
    return h


def slope_error(h, reference, q):
    return np.linalg.norm(q * (h - reference)) / np.linalg.norm(q * reference)


rng = np.random.default_rng(20)

# --- Integrator against finite differences and an implicit solver ---------
small_L, small_N = 32.0, 128
x = np.arange(small_N) * small_L / small_N
dx = small_L / small_N
h_start = 2 * np.cos(2 * np.pi * x / small_L) + np.sin(4 * np.pi * x / small_L)


def ks_finite_difference(_, h):
    p1, p2, p3 = np.roll(h, -1), np.roll(h, -2), np.roll(h, -3)
    m1, m2, m3 = np.roll(h, 1), np.roll(h, 2), np.roll(h, 3)
    d1 = (8 * (p1 - m1) - (p2 - m2)) / (12 * dx)
    d2 = (16 * (p1 + m1) - (p2 + m2) - 30 * h) / (12 * dx**2)
    d4 = (12 * (p2 + m2) - (p3 + m3) - 39 * (p1 + m1) + 56 * h) / (6 * dx**4)
    return -d2 - d4 + 0.5 * d1**2


implicit = solve_ivp(ks_finite_difference, (0, 10), h_start, method="BDF",
                     rtol=1e-7, atol=1e-9, t_eval=[10.0])
assert implicit.success
q_small = wave_numbers(small_L, small_N)
h_spec = rfft(h_start, norm="forward")[:q_small.size]
h_spec = evolve(h_spec, small_L, small_N, 0.05, 10.0)
h_spec = irfft(h_spec, n=small_N, norm="forward")
fd_error = np.max(np.abs(h_spec - implicit.y[:, -1])) / np.ptp(h_spec)
assert fd_error < 1e-2   # fourth-order finite-difference error

# --- Nonlinear flow: conserves sum q^2|h_q|^2 and has zero divergence -----
q_test = wave_numbers(32.0, 24)
h_test = rng.normal(size=q_test.size) + 1j * rng.normal(size=q_test.size)
h_test[0] = 0
terms = (q_test**2 * np.conj(h_test) * nonlinear(h_test, q_test, 24)).real
conservation_defect = abs(terms.sum()) / np.abs(terms).sum()
diagonal = []
for k in range(1, q_test.size):
    for unit in (1.0, 1j):
        shift = np.zeros(q_test.size, complex)
        shift[k] = unit
        change = (nonlinear(h_test + shift, q_test, 24)
                  - nonlinear(h_test - shift, q_test, 24))[k] / 2
        diagonal.append((change * np.conj(unit)).real)
divergence_defect = abs(sum(diagonal)) / np.abs(diagonal).sum()
assert conservation_defect < 1e-12 and divergence_defect < 1e-12

# --- Main ensemble: free replicas and weakly forced replicas --------------
L, N, dt = 256.0, 288, 0.25
free, forced = 16, 16
burn_in, measured, every = 400.0, 2600.0, 8
q = wave_numbers(L, N)
drive = {2: 0.04, 3: 0.06}           # mode number: force amplitude
signs = np.where(np.arange(forced) % 2 == 0, 1.0, -1.0)
force = np.zeros((free + forced, q.size))
for mode, amplitude in drive.items():
    force[free:, mode] = signs * amplitude / 2
h = np.zeros((free + forced, q.size), complex)
h[:, 1:40] = 0.02 * (rng.normal(size=(free + forced, 39))
                     + 1j * rng.normal(size=(free + forced, 39)))
step = make_stepper(L, N, dt, force=force)
for _ in range(int(burn_in / dt)):
    h = step(h)
low_modes, power, samples = [], np.zeros((free, q.size)), 0
for i in range(int(measured / dt)):
    h = step(h)
    if i % every == 0:
        low_modes.append(h[:, :7].copy())
        power += np.abs(h[:free])**2
        samples += 1
low_modes = np.array(low_modes)
power /= samples
sample_dt = every * dt
assert np.all(np.isfinite(power))

# --- Accuracy of the step and of the cutoff on developed chaos ------------
state = h[:free].copy()
fine = evolve(state, L, N, 0.03125, 5.0)
middle = evolve(state, L, N, 0.125, 5.0)
dt_error = slope_error(evolve(state, L, N, dt, 5.0), fine, q)
dt_error_half = slope_error(middle, fine, q)
assert dt_error < 0.02 and dt_error / dt_error_half > 6
q_wide = wave_numbers(L, 2 * N)
wide = np.zeros((free, q_wide.size), complex)
wide[:, :q.size] = state
wide = evolve(wide, L, 2 * N, 0.125, 5.0)
grid_error = slope_error(middle, wide[:, :q.size], q)
assert grid_error < 0.05

# --- Chaos: separation of neighbouring solutions --------------------------
near = state.copy()
near[:, 5:40] += 1e-8 * (rng.normal(size=(free, 35))
                         + 1j * rng.normal(size=(free, 35)))
one, two = evolve(state, L, N, dt, 20.0), evolve(near, L, N, dt, 20.0)
gap_early = np.linalg.norm(q * (one - two), axis=1)
one, two = evolve(one, L, N, dt, 60.0), evolve(two, L, N, dt, 60.0)
gap_late = np.linalg.norm(q * (one - two), axis=1)
lyapunov_all = np.log(gap_late / gap_early) / 60.0
lyapunov = lyapunov_all.mean()
assert lyapunov > 5 * lyapunov_all.std(ddof=1) / np.sqrt(free)

# --- Exact steady-state balances ------------------------------------------
mean_power = power.mean(axis=0)
slope_square = 2 * np.sum(q**2 * mean_power)
balance = np.sum(q**6 * mean_power) / np.sum(q**4 * mean_power)
height = low_modes[:, :free, 0].real
velocity = np.mean(height[-1] - height[0]) / ((samples - 1) * sample_dt)
assert abs(balance - 1) < 0.01
assert abs(velocity / (slope_square / 2) - 1) < 0.01

# --- Height spectrum ------------------------------------------------------
S = L * mean_power
S_error = L * power.std(axis=0, ddof=1) / np.sqrt(free)
fit = slice(1, 7)
weights = S[fit] / S_error[fit]
coefficients, covariance = np.polyfit(np.log(q[fit]), np.log(S[fit]), 1,
                                      w=weights, cov="unscaled")
exponent, exponent_error = coefficients[0], np.sqrt(covariance[0, 0])
assert abs(exponent + 2) < 0.25      # statistics plus finite-q corrections
w_plateau = 1 / (q[1:5]**2 * S_error[1:5])**2
T = np.sum(w_plateau * q[1:5]**2 * S[1:5]) / w_plateau.sum()
T_error = 1 / np.sqrt(w_plateau.sum())
outside = slice(12, 25)
exponent_outside = np.polyfit(np.log(q[outside]), np.log(S[outside]), 1)[0]
peak = int(np.argmax(q**2 * S))


# --- Effective tension from static response and from free relaxation ------
def relaxation_tension(series, wave, first_lag, last_lag):
    i, j = int(first_lag / sample_dt), int(last_lag / sample_dt)
    c_first = np.mean((series[i:] * np.conj(series[:-i])).real)
    c_last = np.mean((series[j:] * np.conj(series[:-j])).real)
    return np.log(c_first / c_last) / ((j - i) * sample_dt * wave**2)


tension = {}
for mode, last_lag in ((2, 40.0), (3, 30.0)):
    answer = signs * 2 * low_modes[:, free:, mode].real.mean(axis=0)
    a_mean = answer.mean()
    a_error = answer.std(ddof=1) / np.sqrt(forced)
    nu_response = drive[mode] / (a_mean * q[mode]**2)
    series = low_modes[:, :free, mode]
    nu_relax = relaxation_tension(series, q[mode], 10.0, last_lag)
    jack = np.array([relaxation_tension(np.delete(series, r, axis=1), q[mode],
                                        10.0, last_lag) for r in range(free)])
    relax_error = np.sqrt((free - 1) * jack.var())
    tension[mode] = (a_mean, nu_response, nu_response * a_error / a_mean,
                     nu_relax, relax_error)
    assert a_mean > 5 * a_error and nu_relax > 3 * relax_error
    # tolerance: sampling errors of both roads and residual memory
    assert abs(nu_response / nu_relax - 1) < 0.3
nu = tension[2][1]
D = nu * T

# --- Tilt: the coefficient lambda is kept exactly -------------------------
m, tilt_time = 0.5, 10.0
flat = evolve(state, L, N, 0.05, tilt_time)
tilted = evolve(state, L, N, 0.05, tilt_time, tilt=m)
tilt_error = slope_error(tilted, flat * np.exp(1j * q * m * tilt_time), q)
velocity_gain = np.mean((tilted - flat)[:, 0].real) / tilt_time
lam = 2 * velocity_gain / m**2
assert tilt_error < 1e-3 and abs(lam - 1) < 1e-3

# --- Mode-coupling estimate of the crossover to KPZ dynamics --------------
q_probe = q[2]
integral = quad(lambda k: 1 / (nu * (k**2 + (q_probe - k)**2)),
                -np.inf, np.inf)[0]
delta_nu = lam**2 * T / 2 * integral / (2 * np.pi)
assert abs(delta_nu / (lam**2 * T / (4 * nu * q_probe)) - 1) < 1e-6
q_cross = lam**2 * T / (4 * nu**2)

# --- Conversion to nm and s, and size of neglected terms (not their effect on T)
n_bare, K, speed = 0.5, 8.0, 1.0     # nm^2/s, nm^4/s, nm/s (also lambda)
ell = np.sqrt(K / n_bare)
t0, H0 = ell**2 / n_bare, n_bare / speed
ripple = 2 * np.pi * np.sqrt(2) * ell
D_real = D * H0**2 * ell / t0
atom_volume, layer, spread, temperature = 0.02, 0.25, 1.0, 300.0
surface_energy = 1.0 / constants.e * 1e-18            # 1 J/m^2 in eV/nm^2
kT = constants.k * temperature / constants.e          # eV
shot = speed * atom_volume / (2 * ripple)
thermal = K * (2 * np.pi / ripple)**2 * kT / (surface_energy * ripple)
real_slope = irfft(1j * q * state, n=N, axis=-1, norm="forward") * H0 / ell
slope_correction = np.mean(real_slope**4) / (4 * np.mean(real_slope**2))
roughness = H0 * np.sqrt(2 * np.sum(mean_power[1:]))
longest_time = t0 / (nu * q[1]**2)

print("SCALED UNITS (dimensionless)")
print(f"length {L:.0f}, grid {N}, highest mode q {q[-1]:.3f}, time step {dt}")
print(f"replicas free {free}, forced {forced}; burn-in {burn_in:.0f}, "
      f"measured time {measured:.0f}")
print(f"relative difference from implicit finite differences {fd_error:.1e}")
print(f"slope error after time 5: step 0.25 {dt_error:.1e}, "
      f"step 0.125 {dt_error_half:.1e}")
print(f"slope change after time 5 on doubled mode cutoff {grid_error:.1e}")
print(f"largest Lyapunov exponent {lyapunov:.3f}")
print(f"mean square slope {slope_square:.3f}, growth velocity {velocity:.4f}")
print(f"balance <h_xxx^2>/<h_xx^2> {balance:.4f}")
print("mode, q, S, q^2 S, standard error of q^2 S")
for k in (1, 2, 3, 4, 5, 6, 8, 12, 16, 24):
    print(f"{k:3d} {q[k]:.4f} {S[k]:9.3f} {q[k]**2 * S[k]:.3f} "
          f"{q[k]**2 * S_error[k]:.3f}")
print(f"fitted exponent, modes 1-6: {exponent:.3f} +- {exponent_error:.3f}")
print(f"fitted exponent, modes 12-24: {exponent_outside:.3f}")
print(f"peak of q^2 S: q {q[peak]:.3f}, value {q[peak]**2 * S[peak]:.2f}")
print(f"plateau T, modes 1-4: {T:.3f} +- {T_error:.3f}")
for k, (a_mean, nr, nr_err, nc, nc_err) in tension.items():
    print(f"mode {k}: force {drive[k]:.2f}, mean amplitude {a_mean:.3f}")
    print(f"  tension from response {nr:.2f} +- {nr_err:.2f}, "
          f"from relaxation {nc:.2f} +- {nc_err:.2f}")
print(f"effective noise strength D = nu T (nu of mode 2) {D:.2f}")
print(f"tilt {m}: velocity gain {velocity_gain:.5f}, lambda {lam:.5f}")
print(f"tilt identity, relative slope error {tilt_error:.1e}")
print(f"nonlinear flow defects: conservation {conservation_defect:.1e}, "
      f"divergence {divergence_defect:.1e}")
print(f"mode-coupling share delta nu/nu at q of mode 2, infinite L: {delta_nu / nu:.4f}")
print(f"crossover q {q_cross:.2e}, wavelength {2 * np.pi / q_cross:.0f}")
print("ION-ASSISTED GROWTH, ROUND PARAMETERS")
print(f"bare tension {-n_bare} nm^2/s, K {K} nm^4/s, speed {speed} nm/s")
print(f"units: length {ell:.2f} nm, time {t0:.1f} s, height {H0:.2f} nm")
print(f"fastest ripple {ripple:.1f} nm, profile length {L * ell:.0f} nm")
print(f"effective tension {nu * n_bare:.2f} nm^2/s, D {D_real:.4f} nm^3/s")
print(f"spectrum amplitude q^2 S {T * H0**2 / ell:.4f} nm")
print(f"rms height {roughness:.2f} nm, rms slope "
      f"{np.sqrt(slope_square) * H0 / ell:.3f}")
print(f"longest wave: relaxation {longest_time / 3600:.2f} h, "
      f"film grown meanwhile {speed * longest_time / 1000:.2f} um")
print(f"crossover wavelength {2 * np.pi / q_cross * ell / 1000:.1f} um")
print(f"neglected shot noise / D: {shot / D_real:.2e} "
      f"(atom volume {atom_volume} nm^3)")
print(f"neglected thermal noise / D: {thermal / D_real:.2e} "
      f"({temperature:.0f} K, 1 J/m^2)")
print(f"neglected quartic slope term, relative {slope_correction:.4f}")
print(f"neglected conserved nonlinearity, relative "
      f"{(2 * np.pi * spread / ripple)**2:.3f} (range {spread} nm)")
print(f"atomic layer {layer} nm / rms height: {layer / roughness:.2f}")
print("done: every assertion held")
```

Printed output:

```
SCALED UNITS (dimensionless)
length 256, grid 288, highest mode q 2.332, time step 0.25
replicas free 16, forced 16; burn-in 400, measured time 2600
relative difference from implicit finite differences 8.4e-05
slope error after time 5: step 0.25 2.0e-04, step 0.125 2.2e-05
slope change after time 5 on doubled mode cutoff 6.5e-03
largest Lyapunov exponent 0.102
mean square slope 1.718, growth velocity 0.8589
balance <h_xxx^2>/<h_xx^2> 0.9999
mode, q, S, q^2 S, standard error of q^2 S
  1 0.0245  1609.173 0.969 0.071
  2 0.0491   427.852 1.031 0.053
  3 0.0736   191.310 1.037 0.028
  4 0.0982   111.368 1.073 0.020
  5 0.1227    72.430 1.091 0.020
  6 0.1473    52.452 1.137 0.021
  8 0.1963    30.334 1.169 0.019
 12 0.2945    14.412 1.250 0.017
 16 0.3927     9.222 1.422 0.020
 24 0.5890    25.652 8.901 0.138
fitted exponent, modes 1-6: -1.901 +- 0.029
fitted exponent, modes 12-24: 0.879
peak of q^2 S: q 0.663, value 12.20
plateau T, modes 1-4: 1.055 +- 0.015
mode 2: force 0.04, mean amplitude 2.634
  tension from response 6.30 +- 0.28, from relaxation 7.27 +- 0.32
mode 3: force 0.06, mean amplitude 1.722
  tension from response 6.43 +- 0.20, from relaxation 6.89 +- 0.35
effective noise strength D = nu T (nu of mode 2) 6.65
tilt 0.5: velocity gain 0.12500, lambda 1.00000
tilt identity, relative slope error 5.6e-06
nonlinear flow defects: conservation 6.2e-16, divergence 7.7e-16
mode-coupling share delta nu/nu at q of mode 2, infinite L: 0.1352
crossover q 6.64e-03, wavelength 946
ION-ASSISTED GROWTH, ROUND PARAMETERS
bare tension -0.5 nm^2/s, K 8.0 nm^4/s, speed 1.0 nm/s
units: length 4.00 nm, time 32.0 s, height 0.50 nm
fastest ripple 35.5 nm, profile length 1024 nm
effective tension 3.15 nm^2/s, D 0.2077 nm^3/s
spectrum amplitude q^2 S 0.0659 nm
rms height 2.44 nm, rms slope 0.164
longest wave: relaxation 2.34 h, film grown meanwhile 8.43 um
crossover wavelength 3.8 um
neglected shot noise / D: 1.35e-03 (atom volume 0.02 nm^3)
neglected thermal noise / D: 1.40e-04 (300 K, 1 J/m^2)
neglected quartic slope term, relative 0.0146
neglected conserved nonlinearity, relative 0.031 (range 1.0 nm)
atomic layer 0.25 nm / rms height: 0.10
done: every assertion held
```
